**Reflectivity density and porosity: explicit pores against the uniform-film formula**

Specular X-ray reflectivity of a finely porous film depends on the porosity $P$ and the skeletal electron density $n_s$ through the average $n=(1-P)n_s$, up to small corrections from lateral density fluctuations. The program solves the coupled-wave problem for three films of equal $n$, one solid and two with drawn pores, and asserts that each curve agrees with the uniform-film formula within 0.5% at the 44 points of the $q$ grid; the largest deviation at these points is 0.06%. It asserts that fits to dry and liquid-filled films recover the open porosity from $P_{\rm open}=(n_{\rm wet}-n_{\rm dry})/n_L$, where $n_L$ is the electron density of the liquid. It also asserts that the mean-square density fluctuation $\eta$, summed from the Fourier components of the pore map, gives the total porosity $P=\eta/(\eta+n^2)$ and, with $n$, the skeletal density; this relation requires sharp pore walls and a homogeneous skeleton. A control film with 25% porosity gathered into layers must differ from the uniform film by more than a factor of 2, and the largest ratio on the $q$ grid is 475; between grid points, near a fringe minimum of the uniform film, the ratio is higher still. Further assertions cover the critical wavevector of a porous half-space and the sensitivity of $P$ to the assumed skeletal density. The output shows that one assumed skeleton of 1.60 g/cm³ assigns 25% porosity to all three films, whose true porosities are 0%, 25% and 40%. Absorption and interface roughness are neglected.

## Numerical verification

```python
"""Result under test: specular X-ray reflectivity of a finely porous film depends
on porosity P and skeletal electron density n_s almost only through n = (1-P)*n_s.
Liquid filling gives open porosity: P_open = (n_wet-n_dry)/n_liquid.
Scattering power eta (mean-square density fluctuation) gives total porosity:
P = eta/(eta+n^2), for sharp pore walls and a homogeneous skeleton.
Explicit pores are treated by a coupled-wave solution.
Symbols: q = 4 pi sin(theta)/wavelength (1/nm), densities n in electrons/nm^3,
d = film thickness (nm), r_e = classical electron radius (nm).
Absorption and interface roughness are neglected."""
import numpy as np
from scipy import constants as const
from scipy.optimize import least_squares, brentq

r_e = const.physical_constants["classical electron radius"][0] * 1e9
wavelength = 0.154
k = 2 * np.pi / wavelength
period, pixels = 4.0, 100
row_height, row_count = 1.0, 20
thickness = row_height * row_count
n_substrate, n_liquid = 700.0, 280.0
orders = np.arange(-6, 7)
centre = 6
order_difference = (orders[:, None] - orders[None, :]) % pixels
q_grid = np.linspace(0.35, 2.50, 44)

# Molar mass (g/mol) and electrons per atom of each element
mass = {"H": 1.008, "C": 12.011, "O": 15.999, "Si": 28.085}
charge = {"H": 1, "C": 6, "O": 8, "Si": 14}
film_formula = {"C": 1, "H": 3, "Si": 1, "O": 1.5}
silica_formula = {"Si": 1, "O": 2}


def electrons_per_density(formula):
    """Electrons/nm^3 for a mass density of 1 g/cm^3."""
    z = sum(charge[e] * c for e, c in formula.items())
    m = sum(mass[e] * c for e, c in formula.items())
    return const.N_A * z / m * 1e-21


def modes(row, q):
    """Normal wavevectors and lateral modes of one row of the pore map."""
    kx = np.sqrt(k**2 - (q / 2)**2)
    kinetic = k**2 - (kx + orders * 2 * np.pi / period)**2
    coefficients = np.fft.fft(row) / pixels
    matrix = np.diag(kinetic) - 4*np.pi*r_e*coefficients[order_difference]
    values, vectors = np.linalg.eigh(matrix)
    return np.sqrt(values.astype(complex)), vectors


def explicit_reflectivity(rows, substrate_row, q):
    """Specular reflectivity; rows are listed from the surface downwards."""
    identity = np.eye(len(orders))
    kz, w = modes(substrate_row, q)
    admittance = (w * kz) @ w.conj().T
    for row in rows[::-1]:
        kz, w = modes(row, q)
        local = w.conj().T @ admittance @ w
        back = np.linalg.solve(np.diag(kz) + local, np.diag(kz) - local)
        phase = np.exp(1j * kz * row_height)
        back = phase[:, None] * back * phase[None, :]
        inner = kz[:, None] * (identity - back) @ np.linalg.inv(identity + back)
        admittance = w @ inner @ w.conj().T
    kz_air, w_air = modes(np.zeros(pixels), q)
    air = (w_air * kz_air) @ w_air.conj().T
    incident = identity[:, centre]
    reflected = np.linalg.solve(air + admittance, (air - admittance) @ incident)
    return abs(reflected[centre])**2


def homogeneous_reflectivity(q, n, d):
    """Closed formula for a uniform film on the substrate."""
    k0 = q / 2 + 0j
    k1 = np.sqrt(k0**2 - 4 * np.pi * r_e * n)
    k2 = np.sqrt(k0**2 - 4 * np.pi * r_e * n_substrate)
    r01, r12 = (k0 - k1) / (k0 + k1), (k1 - k2) / (k1 + k2)
    phase = np.exp(2j * k1 * d)
    return abs((r01 + r12 * phase) / (1 + r01 * r12 * phase))**2


def make_row(n_skeleton, open_pixels, closed_pixels, filling=0.0):
    row = np.full(pixels, float(n_skeleton))
    row[:open_pixels] = filling
    row[50:50 + closed_pixels] = 0.0
    return row


def make_film(n_skeleton, open_pixels, closed_pixels, filling=0.0):
    rng = np.random.default_rng(7)
    row = make_row(n_skeleton, open_pixels, closed_pixels, filling)
    return np.array([np.roll(row, rng.integers(pixels))
                     for _ in range(row_count)])


substrate = np.full(pixels, n_substrate)


def curve(rows):
    return np.array([explicit_reflectivity(rows, substrate, q) for q in q_grid])


def fit_film(data):
    """Density and thickness from a reflectivity curve, no pore information."""
    def residual(p):
        model = homogeneous_reflectivity(q_grid, 400 * p[0], 20 * p[1])
        return np.log(model) - np.log(data)
    result = least_squares(residual, [1.0, 0.99], xtol=1e-12, ftol=1e-12)
    return 400 * result.x[0], 20 * result.x[1]


factor = electrons_per_density(film_formula)
factor_silica = electrons_per_density(silica_formula)
films = {"A": (1.20, 0, 0), "B": (1.60, 15, 10), "C": (2.00, 40, 0)}
n_target = 1.20 * factor
reference = homogeneous_reflectivity(q_grid, n_target, thickness)

print(f"wavelength = {wavelength:.3f} nm; film thickness = {thickness:.1f} nm")
print(f"pore map: lateral period {period:.1f} nm, row height {row_height:.1f} nm")
print(f"q range = {q_grid[0]:.2f} to {q_grid[-1]:.2f} 1/nm")
print(f"substrate density = {n_substrate:.1f} e/nm^3")
print(f"liquid density = {n_liquid:.1f} e/nm^3")
print(f"CH3SiO1.5: {factor:.2f} e/nm^3 per g/cm^3")
print(f"SiO2: {factor_silica:.2f} e/nm^3 per g/cm^3")
print(f"common average density = {n_target:.2f} e/nm^3")

dry_curves, dry_density = {}, {}
for name, (rho_skeleton, n_open, n_closed) in films.items():
    n_s = rho_skeleton * factor
    dry = make_film(n_s, n_open, n_closed)
    wet = make_film(n_s, n_open, n_closed, n_liquid)
    dry_curves[name] = curve(dry)
    deviation = np.max(abs(dry_curves[name] / reference - 1))
    assert deviation < 5e-3
    n_dry, d_dry = fit_film(dry_curves[name])
    n_wet, d_wet = fit_film(curve(wet))
    dry_density[name] = n_dry
    assert abs(n_dry / n_target - 1) < 1e-3
    assert abs(d_dry - thickness) < 0.01 and abs(d_wet - thickness) < 0.01
    p_open = (n_wet - n_dry) / n_liquid
    assert abs(p_open - n_open / pixels) < 1e-3
    power = abs(np.fft.fft2(dry) / dry.size)**2
    eta = power.sum() - power[0, 0]
    p_total = eta / (eta + n_dry**2)
    assert abs(p_total - (n_open + n_closed) / pixels) < 1e-3
    rho_found = n_dry / (1 - p_total) / factor
    assert abs(rho_found - rho_skeleton) < 5e-3
    print(f"Film {name}: skeleton {rho_skeleton:.2f} g/cm^3 = {n_s:.2f} e/nm^3")
    print(f"  drawn pores: open {n_open} %, closed {n_closed} %")
    print(f"  largest relative deviation from uniform film on the q grid = {deviation:.1e}")
    print(f"  fitted dry density = {n_dry:.2f} e/nm^3, d = {d_dry:.3f} nm")
    print(f"  fitted wet density = {n_wet:.2f} e/nm^3")
    print(f"  open porosity from filling = {100*p_open:.2f} %")
    print(f"  density fluctuation eta = {eta:.1f} e^2/nm^6")
    print(f"  total porosity from scattering = {100*p_total:.2f} %")
    print(f"  skeleton from XRR + scattering = {rho_found:.3f} g/cm^3")

print("Reflectivity (dimensionless): q in 1/nm, A, B, C, uniform formula")
for q in (0.40, 0.80, 1.60):
    i = int(np.argmin(abs(q_grid - q)))
    values = [dry_curves[name][i] for name in films] + [reference[i]]
    print(f"  {q_grid[i]:.2f}  " + "  ".join(f"{v:.4e}" for v in values))

# Control: film B's total porosity gathered into layers resolved by the q range
n_s_b = 1.60 * factor
solid_row, porous_row = make_row(n_s_b, 0, 0), make_row(n_s_b, 50, 0)
layered = np.array([solid_row if (i // 2) % 2 == 0 else porous_row
                    for i in range(row_count)])
assert abs(layered.mean() / n_target - 1) < 1e-12
ratio = curve(layered) / reference
peak = int(np.argmax(ratio))
assert ratio[peak] > 2
print(f"Layered pores, 25 % total, period {4*row_height:.1f} nm:")
print(f"  largest R/R_uniform on the q grid = {ratio[peak]:.1f} at q = {q_grid[peak]:.2f} 1/nm")

# Critical wavevector of a porous half-space, located from its reflectivity
half_space = make_row(2.00 * factor, 40, 0)
q_edge = brentq(lambda q: 0.95 - explicit_reflectivity([], half_space, q),
                0.10, 0.40, xtol=1e-10)
q_critical = 4 * np.sqrt(np.pi * r_e * n_target)
assert abs(q_edge / q_critical - 1) < 5e-4
theta_critical = np.degrees(np.arcsin(q_critical * wavelength / (4 * np.pi)))
print(f"critical q: formula {q_critical:.5f}, porous C {q_edge:.5f} 1/nm")
print(f"critical angle = {theta_critical:.4f} degrees")

# Porosity inferred from XRR when a skeletal density is merely assumed
def inferred_porosity(n, rho_assumed):
    return 1 - n / (rho_assumed * factor)


apparent = {f: inferred_porosity(dry_density[f], 1.60) for f in films}
assert max(apparent.values()) - min(apparent.values()) < 1e-3
print("Apparent porosity with assumed skeleton 1.60 g/cm^3: "
      + ", ".join(f"{f} {100*p:.2f} %" for f, p in apparent.items()))
low, high = (inferred_porosity(n_target, r) for r in (1.40, 1.80))
print(f"Skeleton 1.40 to 1.80 g/cm^3: P = {100*low:.1f} to {100*high:.1f} %")
step = 1e-4
slope = (inferred_porosity(n_target, 1.60 * (1 + step))
         - inferred_porosity(n_target, 1.60 * (1 - step))) / (2 * step)
assert abs(slope - (1 - 25 / pixels)) < 1e-6
print(f"dP/dln(skeletal density) at film B = {slope:.4f}")
print(f"Same n read as SiO2: {n_target/factor_silica:.3f} g/cm^3")
print("PASS")
```

Output:

```
wavelength = 0.154 nm; film thickness = 20.0 nm
pore map: lateral period 4.0 nm, row height 1.0 nm
q range = 0.35 to 2.50 1/nm
substrate density = 700.0 e/nm^3
liquid density = 280.0 e/nm^3
CH3SiO1.5: 314.03 e/nm^3 per g/cm^3
SiO2: 300.69 e/nm^3 per g/cm^3
common average density = 376.84 e/nm^3
Film A: skeleton 1.20 g/cm^3 = 376.84 e/nm^3
  drawn pores: open 0 %, closed 0 %
  largest relative deviation from uniform film on the q grid = 5.1e-11
  fitted dry density = 376.84 e/nm^3, d = 20.000 nm
  fitted wet density = 376.84 e/nm^3
  open porosity from filling = 0.00 %
  density fluctuation eta = 0.0 e^2/nm^6
  total porosity from scattering = 0.00 %
  skeleton from XRR + scattering = 1.200 g/cm^3
Film B: skeleton 1.60 g/cm^3 = 502.45 e/nm^3
  drawn pores: open 15 %, closed 10 %
  largest relative deviation from uniform film on the q grid = 2.0e-04
  fitted dry density = 376.84 e/nm^3, d = 20.000 nm
  fitted wet density = 418.84 e/nm^3
  open porosity from filling = 15.00 %
  density fluctuation eta = 47336.3 e^2/nm^6
  total porosity from scattering = 25.00 %
  skeleton from XRR + scattering = 1.600 g/cm^3
Film C: skeleton 2.00 g/cm^3 = 628.07 e/nm^3
  drawn pores: open 40 %, closed 0 %
  largest relative deviation from uniform film on the q grid = 6.1e-04
  fitted dry density = 376.85 e/nm^3, d = 20.000 nm
  fitted wet density = 488.84 e/nm^3
  open porosity from filling = 40.00 %
  density fluctuation eta = 94672.7 e^2/nm^6
  total porosity from scattering = 40.00 %
  skeleton from XRR + scattering = 2.000 g/cm^3
Reflectivity (dimensionless): q in 1/nm, A, B, C, uniform formula
  0.40  5.5427e-02  5.5427e-02  5.5427e-02  5.5427e-02
  0.80  6.8481e-05  6.8480e-05  6.8484e-05  6.8481e-05
  1.60  9.6021e-05  9.6021e-05  9.6019e-05  9.6021e-05
Layered pores, 25 % total, period 4.0 nm:
  largest R/R_uniform on the q grid = 475.2 at q = 1.75 1/nm
critical q: formula 0.23104, porous C 0.23106 1/nm
critical angle = 0.1622 degrees
Apparent porosity with assumed skeleton 1.60 g/cm^3: A 25.00 %, B 25.00 %, C 25.00 %
Skeleton 1.40 to 1.80 g/cm^3: P = 14.3 to 33.3 %
dP/dln(skeletal density) at film B = 0.7500
Same n read as SiO2: 1.253 g/cm^3
PASS
```
